# Migration energy needed for a ten-year copper diffusion lag: verification in Python

```python
"""
Result under test: a barrier film of thickness L, empty at first, with constant
copper concentration at one face and a perfect sink at the other, has time lag
    t_lag = L^2/(6 D) = (L/a)^2 exp(E/kT)/nu,
so a required lag fixes the migration energy E = kT ln(nu t_lag a^2/L^2).
a: hop length; nu: total attempt rate over all directions; T: temperature;
D: diffusivity; k: Boltzmann constant. Energies in eV, other inputs in SI.
The lag is the time intercept of the late straight line of transmitted amount.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

K_EV = sc.k / sc.e
YEAR = sc.Julian_year
DAY = sc.day


def required_energy(thickness, hop, attempt, temp, lag):
    return K_EV * temp * np.log(attempt * lag * (hop / thickness) ** 2)


def lag_time(energy, thickness, hop, attempt, temp):
    return (thickness / hop) ** 2 * np.exp(energy / (K_EV * temp)) / attempt


def propagator(n, forward, backward, time):
    """Master equation: sites 1..n-1, then transmitted amount, then source."""
    m = np.zeros((n + 1, n + 1))
    for i in range(n - 1):
        m[i, i] = -(forward + backward)
        if i < n - 2:
            m[i + 1, i] = forward
            m[i, i + 1] = backward
    m[0, n] = forward
    m[n - 1, n - 2] = forward
    return expm(m * time)


def lag_from_transient(n, forward, backward, time):
    """Intercept of the line through transmitted amounts at time and 2*time."""
    p = propagator(n, forward, backward, time)
    first = p[:, -1]
    second = p @ first
    slope = (second[n - 1] - first[n - 1]) / time
    return time - first[n - 1] / slope


def flux_series(tau):
    n = np.arange(1, 60)
    return 1 + 2 * np.sum((-1.0) ** n * np.exp(-(n * np.pi) ** 2 * tau))


def amount_series(tau):
    n = np.arange(1, 60)
    terms = (-1.0) ** n / n**2 * np.exp(-(n * np.pi) ** 2 * tau)
    return tau - 1 / 6 - 2 / np.pi**2 * np.sum(terms)


def drift_lag(u):
    """Lag in units L^2/D when the potential energy drop across L is u*kT."""
    return (1 / np.tanh(u / 2) - 2 / u) / u


# Inputs
L = 2e-9
a = 3e-10
nu = 1e13
T = 105 + sc.zero_Celsius
target = 10 * YEAR
kT = K_EV * T
E = required_energy(L, a, nu, T, target)

# Continuum lag from the transient on a fine grid, in units L^2/D
grid = 200
lag_number = lag_from_transient(grid, grid**2, grid**2, 3.0)
assert abs(lag_number * 6 - 1) < 2e-4  # grid error is of order 1/grid^2

# Mean square projection of a randomly directed hop, in units a^2
projection = quad(lambda mu: 0.5 * mu**2, -1, 1)[0]


def energy_by_root(thickness, hop, attempt, temp, lag):
    """Required energy from numerical lag and numerical hop projection."""
    def mismatch(energy):
        rate = attempt * np.exp(-energy / (K_EV * temp))
        diffusivity = rate * projection * hop**2 / 2
        return np.log(lag_number * thickness**2 / diffusivity / lag)
    return brentq(mismatch, 0.1, 5.0, xtol=1e-12)


T_anneal = 400 + sc.zero_Celsius
t_anneal = 30 * sc.minute
E_anneal = required_energy(L, a, nu, T_anneal, t_anneal)
for case, value in [((L, a, nu, T, target), E),
                    ((L, a, nu, T_anneal, t_anneal), E_anneal),
                    ((L, a, 10 * nu, T, target), E + kT * np.log(10)),
                    ((L, a, 6 * nu, T, target), E + kT * np.log(6))]:
    assert abs(energy_by_root(*case) - value) < 1e-4
assert 1.45 < E < 1.55

# Few hops across the film: simple cubic lattice, total hop rate set to one
lattice_lag = {}
for n in (6, 7):
    lattice_lag[n] = lag_from_transient(n, 1 / 6, 1 / 6, 40.0 * n**2)
    assert abs(lattice_lag[n] / (n**2 - 1) - 1) < 1e-8

# Flux and transmitted amount at the lag, and time of one percent flux
tau_lag = 1 / 6
tau_one = brentq(lambda x: flux_series(x) - 0.01, 0.02, tau_lag)
for tau in (tau_lag, tau_one):
    state = propagator(grid, grid**2, grid**2, tau)[:, -1]
    flux = grid**2 * state[grid - 2] / grid
    assert abs(flux / flux_series(tau) - 1) < 0.02  # finite grid
    if tau == tau_lag:
        amount = state[grid - 1] / grid
        assert abs(amount / amount_series(tau) - 1) < 0.02
one_percent_time = tau_one / tau_lag * target
shift_one = kT * np.log(tau_lag / tau_one)

# Field across an insulating barrier, singly charged copper
field = 1e8
u = field * L / kT
bias = np.exp(u / (2 * grid))
drift_numeric = lag_from_transient(grid, grid**2 * bias, grid**2 / bias, 3.0)
assert abs(drift_numeric / drift_lag(u) - 1) < 1e-3
field_ratio = 6 * drift_lag(u)
hop_bias = np.exp(field * a / (2 * kT))
biased = lag_from_transient(7, hop_bias / 6, 1 / (6 * hop_bias), 2000.0)
hop_ratio = biased / lattice_lag[7]
smooth_ratio = 6 * drift_lag(7 * field * a / kT)
assert abs(hop_ratio / smooth_ratio - 1) < 0.10  # only seven hops across

# Tunnelling through a parabolic barrier top
barrier_frequency = 1e13
x = sc.h * barrier_frequency / (sc.k * T)
tunnel = (x / 2) / np.sin(x / 2)


def thermal_transmission(s):
    return np.exp(-s) / (1 + np.exp(-2 * np.pi * s / x))


average = (quad(thermal_transmission, -30, 0, limit=200)[0]
           + quad(thermal_transmission, 0, 50, limit=200)[0])
assert abs(average / tunnel - 1) < 1e-6

# Derived numbers of the example
hop_rate = nu * np.exp(-E / kT)
D = hop_rate * a**2 / 6
lag_hot = lag_time(E, L, a, nu, 125 + sc.zero_Celsius)
lag_thin = lag_time(E, 1.5e-9, a, nu, T)
lag_path = lag_time(E - 0.1, L, a, nu, T)
lag_process = lag_time(E, L, a, nu, T_anneal)
lag_strong = lag_time(E_anneal, L, a, nu, T)
assert lag_process < t_anneal and E_anneal > E

print(f"barrier thickness: {L*1e9:.1f} nm")
print(f"hop length: {a*1e9:.1f} nm")
print(f"total attempt rate: {nu:.1e} 1/s")
print(f"temperature: {T:.2f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"required lag: {target:.4e} s")
print(f"(L/a)^2: {(L/a)**2:.2f}")
print(f"argument of logarithm: {nu*target*(a/L)**2:.3e}")
print(f"logarithm: {np.log(nu*target*(a/L)**2):.3f}")
print(f"required migration energy: {E:.4f} eV")
print(f"required migration energy: {E*sc.e*sc.N_A/1e3:.1f} kJ/mol")
print(f"energy by numerical root: {energy_by_root(L,a,nu,T,target):.4f} eV")
print(f"numerical lag, unit L^2/D: {lag_number:.6f}")
print(f"diffusivity at that energy: {D*1e4:.3e} cm2/s")
print(f"total hop rate: {hop_rate:.3e} 1/s")
print(f"mean wait between hops: {1/hop_rate/DAY:.1f} days")
print(f"flux at lag / steady flux: {flux_series(tau_lag):.4f}")
print(f"amount crossed at lag / (C0 L): {amount_series(tau_lag):.4f}")
print(f"time of 1 percent flux: {one_percent_time/YEAR:.2f} years")
print(f"energy rise, 1 percent criterion: {shift_one:.4f} eV")
print(f"energy rise, attempt rate x10: {kT*np.log(10):.4f} eV")
print(f"energy rise, rate per direction (6): {kT*np.log(6):.4f} eV")
for n in (6, 7):
    print(f"lattice lag x hop rate, N={n}: {lattice_lag[n]:.4f}")
    print(f"lattice/continuum lag, N={n}: {lattice_lag[n]/n**2:.4f}")
print(f"field: {field/1e8:.1f} MV/cm")
print(f"field energy / kT across film: {u:.3f}")
print(f"lag with field / without, continuum: {field_ratio:.4f}")
print(f"lag with field / without, lattice N=7: {hop_ratio:.4f}")
print(f"same ratio, continuum at N=7 length: {smooth_ratio:.4f}")
print(f"energy rise to offset field: {-kT*np.log(field_ratio):.4f} eV")
print(f"barrier-top frequency: {barrier_frequency:.1e} Hz")
print(f"tunnelling factor on rate: {tunnel:.4f}")
print(f"energy rise to offset tunnelling: {kT*np.log(tunnel):.4f} eV")
print(f"lag at 125 C, same energy: {lag_hot/YEAR:.3f} years")
print(f"lag at 1.5 nm thin spot: {lag_thin/YEAR:.3f} years")
print(f"lag on path 0.1 eV lower: {lag_path/YEAR:.3f} years")
print(f"anneal temperature: {T_anneal:.2f} K")
print(f"anneal duration: {t_anneal:.0f} s")
print(f"lag at anneal, same energy: {lag_process:.3f} s")
print(f"energy for lag = anneal duration: {E_anneal:.4f} eV")
print(f"lag at 105 C with that energy: {lag_strong/YEAR:.2e} years")
print("all assertions hold")
```

Running it gives:

```
barrier thickness: 2.0 nm
hop length: 0.3 nm
total attempt rate: 1.0e+13 1/s
temperature: 378.15 K
thermal energy kT: 0.03259 eV
required lag: 3.1558e+08 s
(L/a)^2: 44.44
argument of logarithm: 7.100e+19
logarithm: 45.709
required migration energy: 1.4895 eV
required migration energy: 143.7 kJ/mol
energy by numerical root: 1.4895 eV
numerical lag, unit L^2/D: 0.166662
diffusivity at that energy: 2.113e-23 cm2/s
total hop rate: 1.408e-07 1/s
mean wait between hops: 82.2 days
flux at lag / steady flux: 0.6167
amount crossed at lag / (C0 L): 0.0390
time of 1 percent flux: 2.36 years
energy rise, 1 percent criterion: 0.0470 eV
energy rise, attempt rate x10: 0.0750 eV
energy rise, rate per direction (6): 0.0584 eV
lattice lag x hop rate, N=6: 35.0000
lattice/continuum lag, N=6: 0.9722
lattice lag x hop rate, N=7: 48.0000
lattice/continuum lag, N=7: 0.9796
field: 1.0 MV/cm
field energy / kT across film: 6.138
lag with field / without, continuum: 0.6633
lag with field / without, lattice N=7: 0.6160
same ratio, continuum at N=7 length: 0.6451
energy rise to offset field: 0.0134 eV
barrier-top frequency: 1.0e+13 Hz
tunnelling factor on rate: 1.0704
energy rise to offset tunnelling: 0.0022 eV
lag at 125 C, same energy: 1.007 years
lag at 1.5 nm thin spot: 5.625 years
lag on path 0.1 eV lower: 0.465 years
anneal temperature: 673.15 K
anneal duration: 1800 s
lag at anneal, same energy: 0.630 s
energy for lag = anneal duration: 1.9511 eV
lag at 105 C with that energy: 1.42e+07 years
all assertions hold
```
